\section*{Electrode-limited emission from the thermionic to the field regime}

\section{Definitions and conventions}

An electrode with Fermi level at zero energy emits electrons into a dielectric at $x>0$. Energies are in eV, lengths in nm, and $F$ is the force on an electron in eV/nm, so that $F=0.1$ is a field of 1 MV/cm. With image attraction the barrier is
\begin{equation}
V(x)=\phi-Fx-\frac{Q}{x},\qquad Q=\frac{e^2}{16\pi\varepsilon_0\varepsilon_{\rm opt}},
\end{equation}
where $\phi$ is the zero-field barrier and $\varepsilon_{\rm opt}$ the optical relative permittivity. The dielectric band is parabolic with mass $m$, and $\kappa=\sqrt{2m}/\hbar$. Define
\begin{equation}
x_0=\sqrt{Q/F},\qquad D=2\sqrt{QF},\qquad u=\phi-W .
\end{equation}
Setting $V'(x)=-F+Q/x^2=0$ puts the barrier top at $x_0$, with height $\phi-D$. The energy $W$ belongs to motion along the field inside the dielectric.

The model assumes coherent motion, conserved transverse momentum, a laterally uniform barrier, a uniform applied field and no return current. The film must extend beyond the exit point of the energies that carry the current. Transmission is taken in Kemble's semiclassical form
\begin{equation}
T(W)=\frac{1}{1+e^{\theta(W)}},\qquad
\theta(W)=2\kappa\int_{x_1}^{x_2}\sqrt{V-W}\,dx ,
\end{equation}
with $x_{1,2}$ the turning points and $\theta$ continued analytically above the top. It omits reflection at the electrode surface.

\section{The supply function}

Let $k_t$ be the transverse wave number and $\epsilon=\hbar^2k_t^2/2m$, so that the total energy is $E=W+\epsilon$. Counting two spins,
\begin{equation}
J=\frac{2e}{(2\pi)^3}\int d^2k_t\int dk_z\,v_z f(E)T(W),\qquad f(E)=\frac1{1+e^{E/kT}} .
\end{equation}
At fixed $k_t$, $v_z\,dk_z=dE/\hbar=dW/\hbar$. Also $d^2k_t=\pi\,d(k_t^2)=(2\pi m/\hbar^2)\,d\epsilon$. Since
$\int_0^\infty f(W+\epsilon)\,d\epsilon=kT\ln(1+e^{-W/kT})$,
\begin{equation}
J=C_0kT\int \ln\!\left(1+e^{-W/kT}\right)T(W)\,dW,\qquad C_0=\frac{em}{2\pi^2\hbar^3}. \label{J}
\end{equation}
The mass in $C_0$ is that of the dielectric. This requires an electrode state for each pair $(W,k_t)$. In a parabolic electrode band of mass $m_e$ and bottom $E_b$, the longitudinal energy is $W-E_b+\epsilon(1-m/m_e)$, which is positive if $m\le m_e$ and $W>E_b$. A direct sum over electrode momenta at 4 MV/cm and 400 K, with the parameters of Section 6, agrees with (\ref{J}) to a relative $10^{-14}$.

\section{One action for both sides of the top}

Put $x=x_0e^s$. Then $Fx+Q/x=D\cosh s$ and $dx=x_0e^s\,ds$. The limits are $\pm s_0$ with $\cosh s_0=u/D$, so the odd part of $e^s$ cancels:
\begin{equation}
\theta=4\kappa x_0\int_0^{s_0}\sqrt{u-D\cosh s}\,\cosh s\,ds,\qquad u>D .
\end{equation}
Let $q=(D-u)/(2D)$, negative here, and substitute $\sinh(s/2)=\sqrt{-q}\,\sin t$. Then
\begin{align}
u-D\cosh s&=-2Dq\cos^2t, & \cosh s&=1-2q\sin^2t,\\
ds&=\frac{2\sqrt{-q}\cos t}{\Delta}\,dt, & \Delta&=\sqrt{1-q\sin^2t},
\end{align}
and therefore
\begin{equation}
\theta=-8\kappa x_0\sqrt{2D}\;q\int_0^{\pi/2}\frac{\cos^2t\,(1-2q\sin^2t)}{\Delta}\,dt .
\end{equation}
This expression is analytic for all $q<1$, so it supplies the continuation through the top at $q=0$. To reduce it, use $q\sin^2t=1-\Delta^2$:
\begin{equation}
\frac{q\cos^2t(1-2q\sin^2t)}{\Delta}=2\Delta^3+(2q-3)\Delta+\frac{1-q}{\Delta}.
\end{equation}
The same substitution gives
\begin{equation}
q\frac{d}{dt}(\sin t\cos t\,\Delta)=3\Delta^3-2(2-q)\Delta+\frac{1-q}{\Delta},
\end{equation}
whose integral from 0 to $\pi/2$ vanishes. With $\mathcal E(q)=\int_0^{\pi/2}\Delta\,dt$ and $\mathcal K(q)=\int_0^{\pi/2}dt/\Delta$, this means $3\int\Delta^3dt=2(2-q)\mathcal E-(1-q)\mathcal K$. Insertion yields
\begin{equation}
\theta=A\left[(1-2q)\mathcal E-(1-q)\mathcal K\right],\qquad A=\tfrac83\kappa x_0\sqrt{2D}. \label{theta}
\end{equation}

Differentiate with $\mathcal E'=(\mathcal E-\mathcal K)/2q$ and $\mathcal K'=[\mathcal E-(1-q)\mathcal K]/[2q(1-q)]$. The bracket has derivative $\tfrac32(\mathcal K-2\mathcal E)$, and $dq/du=-1/(2D)$, so
\begin{equation}
b(W)\equiv-\frac{d\theta}{dW}=\frac{d\theta}{du}=\frac{3A}{4D}(2\mathcal E-\mathcal K). \label{slope}
\end{equation}
As $q$ rises, $\mathcal E$ falls and $\mathcal K$ grows. Hence $b$ falls as $W$ rises, which means that $\theta(W)$ is convex. A second differentiation uses $(2\mathcal E-\mathcal K)'=[(1-2q)\mathcal E-(1-q)\mathcal K]/[2q(1-q)]$ and $4D^2q(1-q)=D^2-u^2$:
\begin{equation}
\frac{d^2\theta}{dW^2}=\frac{3}{4}\,\frac{\theta}{u^2-D^2}. \label{curv}
\end{equation}

The slope (\ref{slope}) vanishes where $2\mathcal E=\mathcal K$, at $q=0.826$. Beyond that energy the continued action would rise and transmission would fall. We instead hold $\theta$ constant there. This closure is a choice; it keeps $\theta$ convex and non-increasing. In the example at 3 MV/cm it begins at 1.80 eV, where $1-T=2.3\times10^{-4}$.

\section{Adaptive window and its error}

Write the integrand as $e^{g(W)}$, with $z=-W/kT$, $h=\ln(1+e^z)$ and
\begin{equation}
g=\ln h-\ln(1+e^\theta).
\end{equation}
With $\sigma(z)=1/(1+e^{-z})$ we have $h'=\sigma$ and $h''=\sigma(1-\sigma)$, so
\begin{equation}
(\ln h)''=\frac{\sigma}{h^2}\left[h(1-\sigma)-\sigma\right]<0,
\end{equation}
because $h<e^z=\sigma/(1-\sigma)$. The transmission term has second derivative
$-\sigma(\theta)\theta''-\sigma(\theta)[1-\sigma(\theta)]\theta'^2\le0$.
Thus $g$ is strictly concave. Its slope is positive at very low $W$, where $b$ grows as $\sqrt u$ and the supply slope tends to zero. It is negative at high $W$, where the supply decays. There is one peak, $W_p$.

Let $W_a<W_p<W_c$ be the points where $g$ has dropped by $\Lambda$. On $[W_p,W_c]$, $g$ lies above its chord; beyond $W_c$ it lies below the extended chord. With $\ell=W_c-W_p$,
\begin{align}
\int_{W_p}^{W_c}e^g\,dW&\ge e^{g(W_p)}\frac{\ell}{\Lambda}(1-e^{-\Lambda}),\\
\int_{W_c}^{\infty}e^g\,dW&\le e^{g(W_p)}\frac{\ell}{\Lambda}e^{-\Lambda}.
\end{align}
The left side obeys the same inequalities. Dividing the summed tails by the summed interiors gives
\begin{equation}
\frac{\text{omitted}}{\text{kept}}\le\frac{1}{e^\Lambda-1},
\end{equation}
for the image barrier treated here, whatever its height, the field or the temperature. The bound rests on the convexity of $\theta$. A barrier of another shape, such as a rectangular one, can give two separate peaks, and a window around one of them may then miss most of the current. For $\Lambda=4$ the bound is 0.0187. The largest omission in a test over 0.3, 1, 2 and 5 MV/cm at 30, 300 and 600 K was 0.0130. The currents below use $\Lambda=40$, for which truncation lies beneath double-precision rounding.

\section{Safe evaluation}

The function $S(y)=\ln(1+e^y)$ is evaluated as $\max(y,0)+\ln(1+e^{-|y|})$, with the last logarithm computed by a routine accurate for small arguments. No exponential then overflows. The algorithm is:
\begin{enumerate}
\item Use $\ln T=-S(\theta)$. Use $\ln h=\ln S(z)$ for $z\ge-30$ and $\ln h=z-e^z/2$ below; the latter follows from $h=e^z-e^{2z}/2+\dots$.
\item Evaluate
\begin{equation}
g'=-\frac{1}{kT}e^{-S(-z)-\ln h}+b\,e^{-S(-\theta)} ,
\end{equation}
where $\ln\sigma(y)=-S(-y)$ was used. Bracket its zero and solve for $W_p$.
\item Step outward, doubling the step, until $g<g(W_p)-\Lambda$; solve for each edge.
\item Apply the trapezoidal rule to $e^{g-g(W_p)}$, starting with 64 intervals. Double them until the relative change is below $10^{-10}$. Call the result $I$.
\item Return $\ln J=\ln(C_0kT\,I)+g(W_p)$.
\end{enumerate}
The change on doubling estimates the quadrature error; it is not a bound. The rule suits smooth integrands that are negligible at both ends; here the ends are suppressed by $e^{-40}$, and the only break in smoothness is a jump of $\theta''$ where the closure begins. The cases tabulated in Section 6 needed 256 or 512 intervals. At low temperature the supply bends within about $kT$ of the Fermi level, so more intervals may be needed.

Direct double-precision evaluation of $\ln(1+e^z)$ returns zero once $e^z$ falls below half the spacing of numbers next to one, near $z=-36.7$. At 300 K that removes all energies above 0.95 eV. At 0.5 MV/cm the peak lies at 1.31 eV, and direct evaluation returns $2.4\times10^{-9}$ of the current. At 10 K and 0.1 MV/cm the safe method gives $\ln[J/({\rm A\,cm^{-2}})]=-871.044363$, a current too small for a double-precision number. High-precision integration gives the same printed digits.

\section{Worked example}

Take a tantalum-based liner on a SiCOH interlayer dielectric, with rough values $\phi=1.5$ eV, $m=0.5m_e$, $\varepsilon_{\rm opt}=2.0$ and thickness 30 nm. Then $Q=0.180$ eV nm, $\kappa=3.623\ {\rm nm^{-1}eV^{-1/2}}$ and $C_0=8.09\times10^9\ {\rm A\,cm^{-2}eV^{-2}}$. At 3 MV/cm,
\begin{align}
x_0&=\sqrt{0.180/0.3}=0.775\ {\rm nm},\\
D&=2\sqrt{0.180\times0.3}=0.465\ {\rm eV},\\
A&=\tfrac83(3.623)(0.775)\sqrt{0.930}=7.21 .
\end{align}
The top is at $1.035$ eV. At the Fermi level (\ref{theta}) and (\ref{slope}) give $\theta_F=25.57$ and $b_F=30.2\ {\rm eV^{-1}}$. The cold field law derived below is
\begin{equation}
J_{\rm FE}=\frac{C_0}{b_F^2}e^{-\theta_F}=7.0\times10^{-5}\ {\rm A/cm^2}.
\end{equation}
The full integral at 300 K is 3.56 times larger, $2.49\times10^{-4}\ {\rm A/cm^2}$, or 2.49 A/m$^2$.

In the table, $R=J/(J_{\rm RS}+J_{\rm FE})$ compares the integral with the sum of the two limiting laws, and $E_a$ is the apparent activation energy between 300 and 400 K.

\begin{center}
\begin{tabular}{rccccc}
$F$ & $J_{300}$ & $W_p$ & $R$ & $J_{400}$ & $E_a$\\
MV/cm & A/cm$^2$ & eV & 300 K & A/cm$^2$ & eV\\
0.5 & $8.6\times10^{-16}$ & 1.307 & 1.64 & $3.9\times10^{-10}$ & 1.35\\
1 & $5.5\times10^{-14}$ & 1.187 & 5.02 & $6.5\times10^{-9}$ & 1.21\\
2 & $1.8\times10^{-9}$ & 0.417 & 115 & $1.4\times10^{-6}$ & 0.69\\
3 & $2.5\times10^{-4}$ & 0.010 & 3.56 & $1.3\times10^{-3}$ & 0.17\\
5 & $29$ & $-0.039$ & 1.44 & $42$ & 0.04
\end{tabular}
\end{center}

The peak moves from the barrier top to the Fermi level. At 2 MV/cm and 300 K it lies between them, and adding the two laws underestimates the current by a factor of 115. Over the fields and both temperatures calculated, the window stays at least 0.69 eV above the potential at the far side of the film, so the exit-point assumption holds at 300 and 400 K. The low-temperature test cases at low field check only the arithmetic and presume a thicker film: their exit points lie near 30 nm (0.5 MV/cm, 6 K), 50 nm (0.3 MV/cm, 30 K) and 150 nm (0.1 MV/cm, 10 K).

\section{Limits and the crossover}

Both limits need, for $0<p<1$,
\begin{equation}
I_p=\int_{-\infty}^{\infty}\frac{e^{py}}{1+e^y}\,dy=\frac{\pi}{\sin\pi p}.
\end{equation}
To obtain it, integrate around a rectangle of height $2\pi$. The upper side contributes $-e^{2\pi ip}I_p$, and the residue at $i\pi$ is $-e^{i\pi p}$, so $(1-e^{2\pi ip})I_p=-2\pi i\,e^{i\pi p}$.

\emph{Thermionic limit.} Use $\ln(1+e^{-W/kT})\simeq e^{-W/kT}$ and $\theta\simeq-b_t(W-\phi+D)$, where $b_t=3\pi A/(8D)$ is the slope at the top. With $y=-b_t(W-\phi+D)$ and $r=1/(b_tkT)$,
\begin{equation}
J\simeq J_{\rm RS}\frac{\pi r}{\sin\pi r},\qquad J_{\rm RS}=C_0(kT)^2e^{-(\phi-D)/kT}.
\end{equation}
$J_{\rm RS}$ is the Richardson--Schottky law; the sine factor is the net effect of tunnelling below the top and reflection above it.

\emph{Field limit.} Use $T\simeq e^{-\theta_F+b_FW}$. Integration by parts turns the supply into $f(W)$, with vanishing boundary terms for $p=b_FkT<1$:
\begin{equation}
\int\ln(1+e^{-W/kT})e^{b_FW}dW=\frac{1}{b_FkT}\int f(W)e^{b_FW}dW=\frac{\pi}{b_F\sin\pi p}.
\end{equation}
Hence $J\simeq J_{\rm FE}\,\pi p/\sin\pi p$. In tests the integral was 0.9946 of the thermionic formula at 0.2 MV/cm and 600 K, and 0.9946 of the field formula at 0.5 MV/cm and 6 K.

The formulas drop the positive curvature (\ref{curv}) and therefore overestimate $J$. At 3 MV/cm and 300 K, $p=0.781$ and the sine factor is 3.87, against 3.56 from the integral. The discrepancy is 8\% of the formula.

Each formula diverges when its parameter reaches one. At 300 K, $r=1$ at 1.1 MV/cm and $p=1$ at 2.3 MV/cm; at 400 K these fields are 1.6 and 3.1 MV/cm. Between them, for $W_p\gg kT$ and $\theta\gg1$, the peak satisfies $b(W_p)\simeq1/kT$. Expanding $g$ to second order gives
\begin{equation}
J\simeq C_0kT\sqrt{\frac{2\pi}{\theta''(W_p)}}\;e^{-W_p/kT-\theta(W_p)} .
\end{equation}
This requires the width $1/\sqrt{\theta''}$ to be small compared with the distances to the Fermi level and to the top. At 2 MV/cm and 300 K the width is 0.25 eV and the distances are 0.42 and 0.70 eV; the formula is then 5\% above the integral. The integral needs no such separation.

\section{Model error and real films}

Numerical error is negligible beside model error. For the parabolic barrier $V=-0.1x^2$ (eV, nm), Kemble's formula agrees with the wave equation to a relative $2\times10^{-5}$ at six energies from $-0.3$ to $0.2$ eV. For the image barrier joined to an electrode band 8 eV deep, the wave equation at zero transverse momentum multiplies the 300 K current by 0.42 at 1 MV/cm and 0.97 at 3 MV/cm. These factors depend on the electrode: band depths of 5 and 12 eV give 0.46 and 0.39 at 1 MV/cm, and 1.22 and 0.79 at 3 MV/cm. The value near one is thus particular to the chosen depth.

The other changes below are also at 300 K, each made with the remaining inputs fixed; pairs refer to 1 and 3 MV/cm. Using the static permittivity 2.7 in the image term gives factors 0.30 and 0.39. A two-band dispersion, $V-W\to(V-W)[1-(V-W)/E_g]$ with $E_g=8$ eV, gives 1.03 and 3.0. This substitution keeps the parabolic split $E=W+\epsilon$; with $k_t$ conserved in the two-band dispersion the factor at 3 MV/cm is about 2.7. Trapped charge that lowers the whole barrier field by 10\% gives 0.44 and 0.049; at 3 MV/cm this takes a sheet of $4.5\times10^{11}\ {\rm cm^{-2}}$ beyond the barrier if the field on the far side of the sheet is unchanged, and more if the voltage is fixed.

A Gaussian barrier spread of 0.1 eV gives factors of about 1800 and 56. At 1 MV/cm the first is close to $\exp[\tfrac12(0.1/0.02585)^2]$, the average of $e^{-\phi/kT}$ divided by its value at the mean barrier. It is dominated by patches $0.1^2/0.02585=0.39$ eV below the mean, nearly four standard deviations. The factor therefore depends on a distribution tail that a small contact may not sample.

Real SiCOH films are amorphous and contain traps, so coherent, electrode-limited emission is the assumption most open to doubt. The barrier of 1.5 eV is an effective value and need not equal the band offset. The calculated $5.5\times10^{-14}\ {\rm A/cm^2}$ at 1 MV/cm and 300 K is far below typical measured leakage, very roughly $10^{-9}\ {\rm A/cm^2}$. The gap is a factor of about $2\times10^4$, some ten times more than the 0.1 eV spread supplies; a wider spread or trap-assisted conduction may contribute. Conversely, 29 A/cm$^2$ at 5 MV/cm is far above normal leakage, and that field is already 0.83 of a rough breakdown field of 6 MV/cm.

Bulk transport can also limit the current. The Poole--Frenkel estimate is $J_{\rm PF}=e\mu NF\exp[-(\phi_t-2D)/kT]$, with $F$ here the electric field, $\phi_t$ the trap depth, $\mu$ the mobility and $N$ the effective density of band states. Its lowering is $2D$ because a fixed charge attracts with $4Q/x$. For rough values $\mu=0.1\ {\rm cm^2/Vs}$ and $N=10^{19}\ {\rm cm^{-3}}$, this estimate falls below the electrode current for traps deeper than about 1.6 eV at 1 MV/cm, or 1.5 eV at 3 MV/cm. It counts only escape over the lowered barrier. In a one-dimensional estimate, tunnelling out of the trap raises the escape rate about twofold at 1 MV/cm but about $10^3$-fold at 3 MV/cm, which moves these depths to about 1.66 and 1.7 eV. With deeper traps the current may no longer be electrode-limited. The numerical output lists the remaining cases.

\section*{Table of computed values}
\begin{verbatim}
barrier 1.5 eV, mass 0.5 m_e, film 30.0 nm
permittivity: optical 2.0, static 2.7
image constant Q = 0.1800 eV nm; kappa = 3.6226 /(nm sqrt(eV))
prefactor C0 = 8.0916e+09 A/(cm2 eV2)
at 3 MV/cm: x0 = 0.7746 nm, D = 0.4648 eV, A = 7.2142
  top 1.0352 eV, theta(0) = 25.5662
  slope at Fermi level 30.225 /eV, at top 18.287 /eV
  flat point: parameter q = 0.82611, W = 1.8031 eV
  1 - T above flat point = 2.31e-04
300 K: kT = 0.02585 eV, crossover 1.105 to 2.335 MV/cm
400 K: kT = 0.03447 eV, crossover 1.621 to 3.128 MV/cm
RS: Richardson-Schottky, FE: cold field law; energies from Fermi level
300 K: MV/cm, J A/cm2, peak eV, window eV, J/RS, J/FE, J/(RS+FE), n
 0.5 8.620e-16 1.307 [0.689,2.362] 1.637e+00 2.848e+54 1.637 512
 1.0 5.530e-14 1.187 [-0.050,2.274] 5.023e+00 1.925e+17 5.023 256
 1.5 4.886e-12 0.921 [-0.504,2.181] 4.306e+01 1.343e+06 43.062 256
 2.0 1.771e-09 0.417 [-0.832,2.037] 2.184e+03 1.210e+02 114.635 256
 3.0 2.487e-04 0.010 [-1.245,1.704] 1.132e+07 3.561e+00 3.561 256
 4.0 3.215e-01 -0.020 [-1.602,1.516] 9.072e+08 1.866e+00 1.866 512
 5.0 2.897e+01 -0.039 [-1.937,1.401] 7.053e+09 1.442e+00 1.442 512
400 K: MV/cm, J A/cm2, peak eV, window eV, J/RS, J/FE, J/(RS+FE), n
 0.5 3.886e-10 1.315 [0.748,2.712] 1.304e+00 1.284e+60 1.304 512
 1.0 6.541e-09 1.214 [0.133,2.632] 2.245e+00 2.277e+22 2.245 512
 1.5 8.704e-08 1.108 [-0.346,2.561] 5.193e+00 2.393e+10 5.193 256
 2.0 1.366e-06 0.928 [-0.703,2.486] 1.864e+01 9.328e+04 18.638 256
 3.0 1.279e-03 0.147 [-1.227,2.258] 1.470e+03 1.831e+01 18.088 256
 4.0 6.111e-01 0.014 [-1.594,2.022] 8.727e+04 3.546e+00 3.546 256
 5.0 4.164e+01 -0.018 [-1.932,1.873] 9.466e+05 2.072e+00 2.072 256
smallest window margin above film-end potential: 0.695 eV
activation energy 300-400 K, eV: 1.346 1.208 1.012 0.687 0.169 0.066 0.038
rough inputs: spread 0.1 eV, gap 8.0 eV, electrode depth 8.0 eV
  mobility 0.1 cm2/Vs, band states 1e+19 cm^-3
1 MV/cm, factors on J: electrode reflection 0.418, two-band 1.030
  barrier spread 1774.687, static image permittivity 0.302
  trapped 1.49e+11 cm^-2 cuts field 10%: factor 0.442
  Poole-Frenkel bottleneck for traps deeper than 1.636 eV
3 MV/cm, factors on J: electrode reflection 0.969, two-band 3.006
  barrier spread 55.839, static image permittivity 0.394
  trapped 4.48e+11 cm^-2 cuts field 10%: factor 0.049
  Poole-Frenkel bottleneck for traps deeper than 1.482 eV
largest field / rough breakdown field 6.0 MV/cm: 0.83
parabolic barrier, Kemble vs wave equation: 2.0e-05
momentum sum vs supply integral: 8.9e-15
10 K, 0.1 MV/cm: ln(J/(A/cm2)) = -871.044363, brute force -871.044363
drop 4 window: worst missing/kept 0.01296, bound 0.01866
J/limit with sine factor: thermionic 0.9946, field 0.9946
unsafe/safe current at 0.5 MV/cm, 300 K: 2.4e-09
\end{verbatim}
